**Charge gap of spin-disordered Hubbard sites**

The program tests the statement that half-filled Hubbard sites without hopping have an addition-removal gap U, where U is the on-site repulsion, even when their spins are completely disordered. It asserts this for ferromagnetic, alternating and random entangled states of three sites, and for their thermal state; all four gaps print as 4.0000 eV. For the thermal state it also asserts zero moment, zero correlation between sites and an entropy of k_B ln 2 per site. A direct minimization of the mean-field free energy confirms that the static mean-field gap closes at k_BT = U/4, which is 11605 K here. A four-site ring with hopping t = 0.10 eV is then fully diagonalized. Between 5 K and 300 K its neighbour spin correlation weakens from −0.498 to −0.078 (in units of ħ²), while the gap between its spectral lines of weight above 10⁻⁶ changes only from 3.69 to 3.60 eV. Further assertions cover exchange, neighbour repulsion and Hund coupling; the first-order gap bound for six neighbours and the field estimates are computed from their formulas.

## Verification by program

```python
"""
Result under test: half-filled Hubbard sites without hopping have an
addition-removal gap U although their spins are completely disordered.
K = sum_i [U n_up n_dn - mu (n_up+n_dn)] - t sum (c^dagger c + h.c.)
U: on-site repulsion, mu: chemical potential, t: hopping, z: neighbours,
J: exchange in J S_i.S_j, kT: thermal energy, d: double occupancy per site,
m: <n_up - n_dn>. Energies are in eV; spins are in units of hbar.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

KB = sc.k / sc.e
MUB = sc.physical_constants["Bohr magneton in eV/T"][0]


def annihilators(modes):
    """Fermion matrices; the parity string gives the anticommutation."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity, one = np.diag([1.0, -1.0]), np.eye(2)
    ops = []
    for k in range(modes):
        mat = np.eye(1)
        for j in range(modes):
            mat = np.kron(mat, parity if j < k else lower if j == k else one)
        ops.append(mat)
    return ops


def hubbard(sites, U, mu, t=0.0, bonds=()):
    c = annihilators(2 * sites)
    n = [a.T @ a for a in c]
    K = np.zeros_like(c[0])
    for i in range(sites):
        K += U * n[2*i] @ n[2*i+1] - mu * (n[2*i] + n[2*i+1])
    for i, j in bonds:
        for s in (0, 1):
            hop = c[2*i+s].T @ c[2*j+s]
            K -= t * (hop + hop.T)
    return K, c, n


def gibbs(K, kT):
    E, V = np.linalg.eigh(K)
    p = np.exp(-(E - E[0]) / kT)
    return E, V, p / p.sum()


def mean(op, V, p):
    return float(np.sum(p * np.sum(V * (op @ V), axis=0)))


def spin_dot(c, n, i, j):
    sz = [(n[2*k] - n[2*k+1]) / 2 for k in (i, j)]
    sp = [c[2*k].T @ c[2*k+1] for k in (i, j)]
    return sz[0] @ sz[1] + (sp[0] @ sp[1].T + sp[0].T @ sp[1]) / 2


def spectrum(E, V, p, a):
    """Energies and weights of the one-particle spectral function."""
    M = V.T @ a @ V
    return E[None, :] - E[:, None], (p[:, None] + p[None, :]) * M**2


def pole_gap(omega, weight, cutoff=1e-6):
    w = omega[weight > cutoff]
    return w[w > 0].min() - w[w < 0].max()


def lowest(H, number, count):
    keep = np.where(np.isclose(number, count))[0]
    return np.linalg.eigvalsh(H[np.ix_(keep, keep)])[0]


# Example parameters: U and t of the rough size in narrow-band early-3d
# oxides, but with one orbital per site, where those oxides have several
U, t, z, T = 4.0, 0.10, 6, 300.0
spacing_nm, eps_r, hund, field_MVcm = 0.4, 10.0, 0.7, 1.0
kT, mu = KB * T, U / 2

# Every singly occupied state has the same removal and addition energies
mu_test = 1.3
K3, c3, n3 = hubbard(3, U, mu_test)
single = np.ones(64, dtype=bool)
for i in range(3):
    single &= np.isclose(np.diag(n3[2*i] + n3[2*i+1]), 1)
labels = np.where(single)[0]
assert len(labels) == 2**3
rng = np.random.default_rng(4)


def basis_state(spins):
    occupation = "".join("10" if s == "u" else "01" for s in spins)
    psi = np.zeros(64, dtype=complex)
    psi[int(occupation, 2)] = 1
    return psi


random_state = np.zeros(64, dtype=complex)
random_state[labels] = rng.normal(size=8) + 1j * rng.normal(size=8)
random_state /= np.linalg.norm(random_state)
state_gaps = {}
for name, psi in (("ferromagnetic", basis_state("uuu")),
                  ("alternating", basis_state("udu")),
                  ("random entangled", random_state)):
    E_psi = np.vdot(psi, K3 @ psi).real
    removal, addition = [], []
    for a in c3:
        for op, sign, store in ((a, -1, removal), (a.T, 1, addition)):
            v = op @ psi
            norm2 = np.vdot(v, v).real
            if norm2 > 1e-12:
                E_v = np.vdot(v, K3 @ v).real / norm2
                assert np.linalg.norm(K3 @ v - E_v * v) < 1e-10
                store.append(sign * (E_v - E_psi))
    assert np.allclose(removal, -mu_test)
    assert np.allclose(addition, U - mu_test)
    state_gaps[name] = min(addition) - max(removal)

# The thermal state of isolated sites is spin-disordered but gapped
K3, c3, n3 = hubbard(3, U, mu)
E3, V3, p3 = gibbs(K3, kT)
moment = mean(n3[0] - n3[1], V3, p3)
corr_isolated = mean(spin_dot(c3, n3, 0, 1), V3, p3)
positive = p3[p3 > 0]
entropy = -np.sum(positive * np.log(positive)) / 3
gap_isolated = pole_gap(*spectrum(E3, V3, p3, c3[0]))
assert abs(moment) < 1e-12 and abs(corr_isolated) < 1e-12
assert abs(entropy - np.log(2)) < 1e-10
assert abs(gap_isolated - U) < 1e-10


# Double occupancy, local moment, Curie response and self-energy, hot site
def double_occ(thermal):
    return 0.5 / (1 + np.exp(U / (2 * thermal)))


K1, c1, n1 = hubbard(1, U, mu)
hot = 1.0
E1, V1, p1 = gibbs(K1, hot)
d_hot = mean(n1[0] @ n1[1], V1, p1)
assert abs(d_hot - double_occ(hot)) < 1e-12
sz1 = (n1[0] - n1[1]) / 2
assert abs(mean(sz1 @ sz1, V1, p1) - (1 - 2*double_occ(hot)) / 4) < 1e-12
h = 1e-4
_, Vh, ph = gibbs(K1 - h * (n1[0] - n1[1]), hot)
curie = mean(n1[0] - n1[1], Vh, ph) / h
assert abs(curie - (1 - 2*double_occ(hot)) / hot) < 1e-6
omega1, weight1 = spectrum(E1, V1, p1, c1[0])
assert abs(pole_gap(omega1, weight1) - U) < 1e-10
lower_weight = weight1[omega1 < 0].sum()
assert abs(lower_weight - 0.5) < 1e-10
for freq in (0.3j, 1.7j, 0.6 + 0.2j):
    G = np.sum(weight1 / (freq - omega1))
    sigma = freq + mu - 1 / G
    assert abs(sigma - (U/2 + U**2 / (4*freq))) < 1e-10


# Static mean field from direct minimization of its free energy
def product_probabilities(nu, nd):
    return np.kron([1 - nu, nu], [1 - nd, nd])


def free_energy(m, thermal):
    p = product_probabilities((1 + m) / 2, (1 - m) / 2)
    return p @ np.diag(K1) + thermal * np.sum(p * np.log(p))


def best_moment(thermal):
    return minimize_scalar(free_energy, args=(thermal,), method="bounded",
                           bounds=(0, 0.9999), options={"xatol": 1e-9}).x


kT_mf = U / 4
warm = 0.9 * kT_mf
m_min = best_moment(warm)
m_root = brentq(lambda m: m - np.tanh(U*m / (4*warm)), 0.05, 0.9999)
assert abs(m_min - m_root) < 1e-5
assert best_moment(1.02 * kT_mf) < 1e-2
assert best_moment(0.98 * kT_mf) > 0.1


def hf_energy(nu, nd):
    return product_probabilities(nu, nd) @ np.diag(K1)


nu, nd, step = (1 + m_min) / 2, (1 - m_min) / 2, 1e-3
level_up = (hf_energy(nu+step, nd) - hf_energy(nu-step, nd)) / (2*step)
level_dn = (hf_energy(nu, nd+step) - hf_energy(nu, nd-step)) / (2*step)
gap_mf = level_dn - level_up
assert abs(gap_mf - U * m_min) < 1e-9

# Exchange from the two-site singlet-triplet splitting
J = 4 * t**2 / U
E_pair = np.linalg.eigvalsh(hubbard(2, U, mu, t, [(0, 1)])[0])
J_pair = E_pair[1] - E_pair[0]
assert np.ptp(E_pair[1:4]) < 1e-10
assert abs(J_pair / J - 1) < 0.01   # next order is relative 4 t^2/U^2

# Four-site ring with hopping: spins disorder, the gap survives
ring = [(0, 1), (1, 2), (2, 3), (3, 0)]
K4, c4, n4 = hubbard(4, U, mu, t, ring)
dot4 = sum(spin_dot(c4, n4, i, j) for i, j in ring) / 4
dbl4 = sum(n4[2*i] @ n4[2*i+1] for i in range(4)) / 4
T_cold = 5.0
ring_data = {}
for temp in (T_cold, T):
    E4, V4, p4 = gibbs(K4, KB * temp)
    ring_data[temp] = (pole_gap(*spectrum(E4, V4, p4, c4[0])),
                       mean(dot4, V4, p4), mean(dbl4, V4, p4))
    # two neighbours per site; the margin covers second-order shifts
    assert U - 4*t - 8*J < ring_data[temp][0] < U
gap_hot, corr_hot, dbl_hot = ring_data[T]
gap_cold, corr_cold, dbl_cold = ring_data[T_cold]
assert abs(corr_hot) < 0.2 * abs(corr_cold)
assert abs(dbl_hot / (4*t**2/U**2 * (0.25 - corr_hot)) - 1) < 0.05
_, V4, p4 = gibbs(K4, 10 * J)
# the next term of the high-temperature series is a few percent here
assert abs(mean(dot4, V4, p4) / (-3*J / (16*10*J)) - 1) < 0.05

# Mean-field ordering temperature of spin one-half with z neighbours
kT_neel = z * J / 4
for factor in (0.97, 1.03):
    s = 0.4
    for _ in range(3000):
        levels = z * J * s * np.array([-0.5, 0.5])
        boltz = np.exp(-levels / (factor * kT_neel))
        s = boltz @ np.array([0.5, -0.5]) / boltz.sum()
    assert (s > 0.05) if factor < 1 else (s < 1e-3)
assert kT > kT_neel

# Neighbour repulsion: separated gap stays U, adjacent pair costs U-V
V_nn = sc.e / (4*np.pi*sc.epsilon_0*eps_r*spacing_nm*1e-9)
K0, _, _ = hubbard(4, U, 0.0)
site_n = [n4[2*i] + n4[2*i+1] for i in range(4)]
K0 = K0 + V_nn * sum(site_n[i] @ site_n[j] for i, j in ring)
number4 = np.diag(sum(site_n))
gap_V = (lowest(K0, number4, 5) + lowest(K0, number4, 3)
         - 2 * lowest(K0, number4, 4))
assert abs(gap_V - U) < 1e-9
uniform, adjacent = int("10011001", 2), int("11001001", 2)
pair_cost = K0[adjacent, adjacent] - K0[uniform, uniform]
assert abs(pair_cost - (U - V_nn)) < 1e-9

# Two degenerate orbitals with rotationally invariant Hund coupling
au, ad, bu, bd = annihilators(4)
nau, nad, nbu, nbd = [x.T @ x for x in (au, ad, bu, bd)]
flip = au.T @ ad @ bd.T @ bu
pair_hop = au.T @ ad.T @ bd @ bu
H_orb = (U * (nau @ nad + nbu @ nbd)
         + (U - 2*hund) * (nau @ nbd + nad @ nbu)
         + (U - 3*hund) * (nau @ nbu + nad @ nbd)
         - hund * (flip + flip.T) + hund * (pair_hop + pair_hop.T))
number2 = np.diag(nau + nad + nbu + nbd)
gap_hund = (lowest(H_orb, number2, 3) + lowest(H_orb, number2, 1)
            - 2 * lowest(H_orb, number2, 2))
assert abs(gap_hund - (U + hund)) < 1e-9

# Sizes for the six-neighbour example
gap_band = U - 2*z*t
drop = field_MVcm * 1e8 * spacing_nm * 1e-9
tunnel_sites = gap_band / drop

print(f"On-site repulsion U: {U:.2f} eV")
print(f"Hopping t: {t:.2f} eV")
print(f"Neighbours z: {z:d}")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Site spacing: {spacing_nm:.2f} nm")
for name, value in state_gaps.items():
    print(f"Isolated-site gap, {name} state: {value:.4f} eV")
print(f"Isolated-site gap, thermal disordered state: {gap_isolated:.4f} eV")
print(f"Thermal moment |m|: {abs(moment):.6f} (dimensionless)")
print(f"Isolated |<Si.Sj>|: {abs(corr_isolated):.6f} hbar^2")
print(f"Entropy per site: {entropy:.6f} k_B")
print(f"Thermal double occupancy, isolated: {double_occ(kT):.2e} per site")
print(f"Local <Sz^2>, isolated: {(1-2*double_occ(kT))/4:.4f} hbar^2")
print(f"Moment m in 1 T: {MUB*(1-2*double_occ(kT))/kT:.5f} (dimensionless)")
print(f"Hot test site, kT: {hot:.2f} eV")
print(f"Hot test site, double occupancy: {d_hot:.5f} per site")
print(f"Hot test site, lower-pole weight: {lower_weight:.4f}")
print(f"Mean-field gap-closing temperature: {kT_mf/KB:.0f} K")
print(f"Mean-field m at 0.9 of that temperature: {m_min:.4f}")
print(f"Mean-field gap at 0.9 of that temperature: {gap_mf:.4f} eV")
print(f"Exchange J = 4t^2/U: {J:.5f} eV")
print(f"Two-site singlet-triplet splitting: {J_pair:.5f} eV")
print(f"Mean-field spin-ordering temperature: {kT_neel/KB:.1f} K")
print(f"High-T estimate of neighbour <Si.Sj>: {-3*J/(16*kT):.4f} hbar^2")
for temp, (gap, corr, dbl) in ring_data.items():
    print(f"Ring at {temp:.0f} K, spectral gap: {gap:.4f} eV")
    print(f"Ring at {temp:.0f} K, neighbour <Si.Sj>: {corr:.4f} hbar^2")
    print(f"Ring at {temp:.0f} K, double occupancy: {dbl:.2e} per site")
print(f"First-order gap bound U-2zt, z=6: {gap_band:.3f} eV")
print(f"Second-order energy scale z^2t^2/U: {z*z*t*t/U:.3f} eV")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Neighbour Coulomb energy V: {V_nn:.3f} eV")
print(f"Separated addition-removal gap with V: {gap_V:.3f} eV")
print(f"Adjacent doublon-hole cost with V: {pair_cost:.3f} eV")
print(f"Hund coupling: {hund:.2f} eV")
print(f"Two-orbital half-filled gap: {gap_hund:.3f} eV")
print(f"Applied field: {field_MVcm:.2f} MV/cm")
print(f"Potential-energy drop per site: {drop:.4f} eV")
print(f"Field for a drop U per site: {U/drop*field_MVcm:.1f} MV/cm")
print(f"Pair tunnelling distance: {tunnel_sites:.1f} sites")
print(f"Pair tunnelling distance: {tunnel_sites*spacing_nm:.1f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
On-site repulsion U: 4.00 eV
Hopping t: 0.10 eV
Neighbours z: 6
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Site spacing: 0.40 nm
Isolated-site gap, ferromagnetic state: 4.0000 eV
Isolated-site gap, alternating state: 4.0000 eV
Isolated-site gap, random entangled state: 4.0000 eV
Isolated-site gap, thermal disordered state: 4.0000 eV
Thermal moment |m|: 0.000000 (dimensionless)
Isolated |<Si.Sj>|: 0.000000 hbar^2
Entropy per site: 0.693147 k_B
Thermal double occupancy, isolated: 1.26e-34 per site
Local <Sz^2>, isolated: 0.2500 hbar^2
Moment m in 1 T: 0.00224 (dimensionless)
Hot test site, kT: 1.00 eV
Hot test site, double occupancy: 0.05960 per site
Hot test site, lower-pole weight: 0.5000
Mean-field gap-closing temperature: 11605 K
Mean-field m at 0.9 of that temperature: 0.5254
Mean-field gap at 0.9 of that temperature: 2.1017 eV
Exchange J = 4t^2/U: 0.01000 eV
Two-site singlet-triplet splitting: 0.00998 eV
Mean-field spin-ordering temperature: 174.1 K
High-T estimate of neighbour <Si.Sj>: -0.0725 hbar^2
Ring at 5 K, spectral gap: 3.6882 eV
Ring at 5 K, neighbour <Si.Sj>: -0.4977 hbar^2
Ring at 5 K, double occupancy: 1.84e-03 per site
Ring at 300 K, spectral gap: 3.6000 eV
Ring at 300 K, neighbour <Si.Sj>: -0.0778 hbar^2
Ring at 300 K, double occupancy: 8.15e-04 per site
First-order gap bound U-2zt, z=6: 2.800 eV
Second-order energy scale z^2t^2/U: 0.090 eV
Relative permittivity: 10.0
Neighbour Coulomb energy V: 0.360 eV
Separated addition-removal gap with V: 4.000 eV
Adjacent doublon-hole cost with V: 3.640 eV
Hund coupling: 0.70 eV
Two-orbital half-filled gap: 4.700 eV
Applied field: 1.00 MV/cm
Potential-energy drop per site: 0.0400 eV
Field for a drop U per site: 100.0 MV/cm
Pair tunnelling distance: 70.0 sites
Pair tunnelling distance: 28.0 nm
ALL CHECKS PASSED
```
